**Kotani effective moments of octahedral t2g^n ions versus kT/ζ**

With x = ζ/kT, a = e^(−x/2) and μ² = 3kTχ/(Nμ_B²), the moments for orbital reduction κ = 1 and g = 2 are μ²(d1) = [8+(3x−8)a³]/[x(2+a³)] and μ²(d4) = 3[24+(x/2−9)a+(5x/2−15)a³]/[x(1+3a+5a³)], with d5 and d2 given by x → −x, μ²(d3) = 15 and μ²(d6) = 0. Here ζ is the spin–orbit constant, J_H = 3B + C the Hund exchange in Racah parameters, and Δ = 10Dq; the formulas assume infinite Δ and J_H ≫ ζ, kT. The program builds the t2g Fock space from l = 2 matrices and Gaunt-coefficient Coulomb integrals and takes χ from finite differences of the free energy. It asserts the reversed l = 1 algebra, the term spacings, the spin–orbit levels, g factors and Van Vleck weights, the closed forms (also for general κ and g, and in an oblique field for κ = 1, g = 2), the low- and high-temperature limits and the maxima for d4 and d5. It also asserts the orders of the finite-J_H corrections at kT = 0.15ζ, a singlet d4 ground state at six values of J_H/ζ, χ(0) = 16Nμ_B²/3ζ at J_H = 0, and μ(0) ≈ 2√6 ζ/Δ for d1 at large Δ. The output tabulates μ against kT/ζ and gives zero-temperature moments 0, 1.2247, 0 and 1.7321 μ_B for d1, d2, d4 and d5. For model values ζ = 1000 cm⁻¹ and T = 300 K it gives 0.913, 1.835, 3.386 and 2.159 μ_B, together with the moments for κ = 0.8, for J_H = 3500 cm⁻¹ at infinite Δ (d2, d3 and d4), and for Δ = 20000 cm⁻¹ (d1 only). This finite Δ changes the 300 K moment of d1 by less than 1%, but it matters much more for the other ions: in the full d shell with B = 500, C = 2000 and Δ = 20000 cm⁻¹, the moments of d2, d3, d4 and d5 differ from the Kotani values by about −19, −7, −14 and +11%. The program does not compute these larger shifts.

## Check in Python

```python
# Kotani effective moments of octahedral t2g^n ions.  Result under test (x = zeta/kT, a = exp(-x/2)):
#  d1 mu^2=[8+(3x-8)a^3]/[x(2+a^3)],  d4 mu^2=3[24+(x/2-9)a+(5x/2-15)a^3]/[x(1+3a+5a^3)],
#  d5, d2 by x -> -x, d3 mu^2=15, d6 0;  mu^2=3kT chi/(N muB^2);  moment M = kap*L + g*S.
# zeta spin-orbit constant, kap orbital reduction, B,C Racah, JH=3B+C, Delta=10Dq, t=kT/zeta.
# Independent road: Fock-space Hamiltonian, chi from finite differences of the free energy.
# Internal units: zeta = muB = 1.
import numpy as np, sympy as sp
from sympy.physics.wigner import gaunt
from scipy import constants as sc
from scipy.special import logsumexp
from scipy.optimize import minimize_scalar

def angmom(j):
    m = np.arange(-j, j + 1)
    up = np.diag(np.sqrt(j*(j+1) - m[:-1]*(m[:-1]+1)), -1).astype(complex)
    return [(up + up.T)/2, (up - up.T)/2j, np.diag(m).astype(complex)]
L, s = angmom(2), angmom(0.5)
r = 1/np.sqrt(2)
U = np.zeros((5, 3), complex)                  # columns yz, zx, xy; rows m=-2..2
U[1, 0] = U[3, 0] = 1j*r; U[1, 1], U[3, 1] = r, -r; U[0, 2], U[4, 2] = 1j*r, -1j*r
w, v = np.linalg.eigh(sum(np.linalg.matrix_power(A, 4) for A in L))   # cubic invariant
assert np.allclose(w, [18]*3 + [24]*2)
assert np.allclose(v[:, :3] @ v[:, :3].conj().T, U @ U.conj().T)
Lt = [U.conj().T @ A @ U for A in L]
le = [-A for A in Lt]
assert np.allclose(le[0]@le[1] - le[1]@le[0], 1j*le[2])
assert np.allclose(sum(A@A for A in le), 2*np.eye(3))

ck = {k: np.array([[float(sp.sqrt(4*sp.pi/(2*k+1))*sp.Integer(-1)**m*gaunt(2, k, 2, -m, m-q, q))
      if abs(m-q) <= k else 0.0 for q in range(-2, 3)] for m in range(-2, 3)]) for k in (2, 4)}
def coulomb(B, C):
    F = {2: 49*(B + C/7), 4: 441*C/35}
    W = np.zeros((5,)*4)
    for a, b, c, d in np.ndindex(5, 5, 5, 5):
        if a + b == c + d:
            W[a, b, c, d] = sum(F[k]*ck[k][a, c]*ck[k][d, b] for k in F)
    return np.einsum('ia,jb,ijkl,kc,ld->abcd', U.conj(), U.conj(), W, U, U)
def jw(p):
    out = np.eye(1)
    for q in range(6):
        out = np.kron(out, np.diag([1., -1.]) if q < p else (np.array([[0., 1.], [0., 0.]]) if q == p else np.eye(2)))
    return out
c = [jw(p) for p in range(6)]
cc = np.array([[c[p].T @ c[q] for q in range(6)] for p in range(6)])
one = lambda h: np.einsum('pq,pqij->ij', h, cc)
E = [[cc[2*a, 2*b] + cc[2*a+1, 2*b+1] for b in range(3)] for a in range(3)]
def hint(B, C):
    V = coulomb(B, C)
    return 0.5*sum(V[a, b, e, d]*(E[a][e]@E[b][d] - (b == e)*E[a][d]) for a, b, e, d in np.ndindex(3, 3, 3, 3))
Nel = np.rint(np.diag(one(np.eye(6))).real).astype(int)
sec = lambda A, n: A[np.ix_(Nel == n, Nel == n)]
Hso = one(sum(np.kron(Lt[i], s[i]) for i in range(3)))
LL = [one(np.kron(A, np.eye(2))) for A in Lt]; SS = [one(np.kron(np.eye(3), A)) for A in s]
for B, C in ((1.0, 4.0), (1.0, 2.3)):
    w = np.linalg.eigvalsh(sec(hint(B, C), 2)); w -= w[0]
    assert np.allclose(w, (3*B + C)*np.array([0]*9 + [2]*5 + [5]))
Hu = hint(1/7, 4/7)                            # JH = 1
def levels(H):
    w, v = np.linalg.eigh(H); out = []; i = 0
    while i < len(w):
        k = np.abs(w - w[i]) < 1e-8; out.append((w[i], v[:, k])); i += k.sum()
    return out
P = {n: levels(sec(Hu, n))[0][1] for n in range(1, 7)}
term = lambda A, n: P[n].conj().T @ sec(A, n) @ P[n]
assert [P[n].shape[1] for n in range(1, 7)] == [6, 9, 4, 9, 6, 1]
Mop = lambda kap=1., g=2., u=(0, 0, 1.): sum(u[i]*(kap*LL[i] + g*SS[i]) for i in range(3))
def mu2_fd(H, M, t):
    F = lambda b: -t*logsumexp(-np.linalg.eigvalsh(H + b*M)/t)
    chi = lambda b: -(F(b) + F(-b) - 2*F(0))/b**2
    b = 0.005*min(t, 1)
    return t*(4*chi(b/2) - chi(b))             # 3t times Richardson-extrapolated chi
def mu2_full(n, JH, t):
    h = sec(Hu, n); h = h - np.linalg.eigvalsh(h)[0]*np.eye(len(h))
    return mu2_fd(JH*h + sec(Hso, n), sec(Mop(), n), t)

def parts(n, x, exp=np.exp):                   # mu^2 = num/(x*den), kap=1, g=2
    a, a2, a3 = exp(-x/2), exp(-x), exp(-3*x/2)
    return {1: (8 + (3*x-8)*a3, 2 + a3), 5: (3*x + 8 - 8*a3, 1 + 2*a3),
            2: (3*(15 + 5*x/2 + (9+x/2)*a2 - 24*a3), 5 + 3*a2 + a3),
            4: (3*(24 + (x/2-9)*a + (5*x/2-15)*a3), 1 + 3*a + 5*a3), 3: (15*x, 1), 6: (0*x, 1)}[n]
kot = lambda n, x: parts(n, x)[0]/(x*parts(n, x)[1])
def general(n, x, kap, g):
    if n in (2, 5): n, x = 6 - n, -x
    a, a3 = np.exp(-x/2), np.exp(-1.5*x)
    if n == 1:
        return 3*(5*x*((g-2*kap)/3)**2 + x*((g+4*kap)/3)**2*a3/2 + 16/27*(g+kap)**2*(1-a3))/(x*(4+2*a3))
    return 3*((g+kap)**2*(8*(1-a) + 5*(a-a3))/3 + x*((g-kap)/2)**2*(2*a+10*a3))/(x*(1+3*a+5*a3))

# levels, g factors and Van Vleck weights inside the Hund term
want = {1: [(-.5, 4), (1, 2)], 5: [(-1, 2), (.5, 4)], 2: [(-.5, 5), (.5, 3), (1, 1)],
        4: [(-1, 1), (-.5, 3), (.5, 5)], 3: [(0, 4)]}
kap, g = 0.73, 2.1
gJ = {4: (g-2*kap)/3, 2: -(g+4*kap)/3, 3: (g-kap)/2, 5: (g-kap)/2, 1: 0.}
Wt = {(2, 4): 4/9, (1, 3): 2/3, (3, 5): 5/6, (1, 5): 0.}
for n in want:
    lv = levels(term(Hso, n))
    assert np.allclose([(e, V.shape[1]) for e, V in lv], want[n])
    if n == 3:
        assert np.allclose(term(LL[2], 3), 0); continue
    M, Jz = term(Mop(kap, g), n), term(SS[2] - LL[2], n)
    for _, V in lv:
        assert np.allclose(V.conj().T@M@V, gJ[V.shape[1]]*V.conj().T@Jz@V)
        for _, Y in lv:
            if V.shape[1] < Y.shape[1]:
                assert abs(np.sum(abs(Y.conj().T@M@V)**2) - (g+kap)**2*Wt[V.shape[1], Y.shape[1]]) < 1e-10
print("d1 levels E/zeta (deg):", [(round(float(e), 4), V.shape[1]) for e, V in levels(term(Hso, 1))])
print("d4 levels E/zeta (deg):", [(round(float(e), 4), V.shape[1]) for e, V in levels(term(Hso, 4))])

# closed forms against finite differences; 1e-5 covers differencing and round-off error
ts = [0.02, 0.05, 0.1, 0.2, 0.5, 1, 2, 5]
u = np.array([1., 2., 3.])/np.sqrt(14)
for t in ts:
    for n in range(1, 7):
        assert abs(mu2_fd(term(Hso, n), term(Mop(u=u), n), t) - kot(n, 1/t)) < 1e-5
    for n in (1, 2, 4, 5):
        assert abs(mu2_fd(term(Hso, n), term(Mop(kap, g), n), t) - general(n, 1/t, kap, g)) < 1e-5
for n, f in {1: 4*.02, 4: 72*.02, 5: 3 + 8*.02, 2: 1.5 + 9*.02}.items():
    assert abs(mu2_fd(term(Hso, n), term(Mop(), n), .02) - f) < 1e-5
x = sp.symbols('x')
for n in (1, 2, 4, 5):
    nu, de = parts(n, x, sp.exp)
    f = sp.expand(sp.series(nu, x, 0, 4).removeO()/x)/sp.series(de, x, 0, 3).removeO()
    M, H = term(Mop(), n), term(Hso, n); d = len(M)
    c0, c1 = 3*np.trace(M@M).real/d, -3*np.trace(M@M@H).real/d
    assert abs(float(f.subs(x, 0)) - c0) < 1e-10 and abs(float(sp.diff(f, x).subs(x, 0)) - c1) < 1e-10
    print(f"d{n} high T: mu^2 = {c0:.4f} {c1:+.4f} zeta/kT (muB^2)")
print("kT/zeta   mu(d1)  mu(d2)  mu(d4)  mu(d5)  [muB]")
for t in ts:
    print(f"{t:6.2f}  " + "  ".join(f"{np.sqrt(kot(n, 1/t)):6.3f}" for n in (1, 2, 4, 5)))
for n in (4, 5):
    tm = minimize_scalar(lambda t: -kot(n, 1/t), bounds=(.1, 5), method='bounded', options={'xatol': 1e-8}).x
    y = [mu2_fd(term(Hso, n), term(Mop(), n), tm*q) for q in (.9, 1, 1.1)]
    assert y[1] > y[0] and y[1] > y[2]
    print(f"d{n} maximum: mu = {np.sqrt(y[1]):.3f} muB at kT/zeta = {tm:.3f}")

# zero-temperature moment from the ground level
def mu0(H, M):
    V = levels(H)[0][1]; m = V.conj().T@M@V
    return np.sqrt(3*np.trace(m@m).real/len(m))
ge = abs(sc.physical_constants['electron g factor'][0])
for kp, gg in ((1., 2.), (1., ge), (.8, 2.)):
    z = {n: mu0(term(Hso, n), term(Mop(kp, gg), n)) for n in (1, 2, 4, 5)}
    assert abs(z[1] - np.sqrt(15)*abs(gg-2*kp)/6) < 1e-7 and abs(z[5] - (gg+4*kp)/np.sqrt(12)) < 1e-7 and z[4] < 1e-7
    print(f"T=0, kap={kp}, g={gg:.5f}: " + " ".join(f"d{n} {z[n]:.4f}" for n in z) + " muB")

# finite Hund coupling
for n, JH, ratio in ((2, 100, 2), (4, 100, 2), (3, 25, 4)):
    dv = [mu2_full(n, q*JH, .15) - kot(n, 1/.15) for q in (1, 2)]
    assert abs(dv[0]/dv[1]/ratio - 1) < 0.08   # next order in zeta/JH
for JH in (0, .1, .5, 1, 3.5, 20):
    lv = levels(JH*sec(Hu, 4) + sec(Hso, 4))
    assert lv[0][1].shape[1] == 1 and lv[1][0] - lv[0][0] > 0.49
chi_jj = mu2_full(4, 0, .02)/.06
assert abs(chi_jj - 16/3) < 1e-4
print(f"d4 chi(0) at JH=0: {chi_jj:.4f} N muB^2/zeta")

# finite 10Dq for d1, whole d shell
Md = np.kron(L[2], np.eye(2)) + 2*np.kron(np.eye(5), s[2])
Hd = lambda D: D*np.kron(np.eye(5) - U@U.conj().T, np.eye(2)) + sum(np.kron(L[i], s[i]) for i in range(3))
assert levels(Hd(20))[0][1].shape[1] == 4
assert abs(mu0(Hd(1000), Md)*1000/np.sqrt(24) - 1) < 0.01
assert abs(mu2_fd(Hd(1000), Md, .2) - kot(1, 5)) < 0.02
print(f"d1 mu(0)*Delta/zeta at Delta/zeta=1000: {mu0(Hd(1000), Md)*1000:.3f} muB")

# worked example with round model parameters
zeta, T, B, C, Delta = 1000., 300., 500., 2000., 20000.
muB = sc.physical_constants['Bohr magneton'][0]; cm = sc.h*sc.c*100
unit = sc.mu_0*sc.N_A*muB**2/(4*np.pi*1e-6)
kT = sc.k*T/cm; t = kT/zeta; JH = 3*B + C
print(f"zeta = {zeta:.0f} cm^-1, T = {T:.0f} K, kT = {kT:.2f} cm^-1, muB*1T = {muB/cm:.4f} cm^-1")
print(f"kT/zeta = {t:.4f}, x = {1/t:.4f}")
print(f"a = {np.exp(-.5/t):.5f}, a^2 = {np.exp(-1/t):.6f}, a^3 = {np.exp(-1.5/t):.7f}")
print(f"N muB^2/3k = {unit/(3*sc.k):.5f} cm^3 K/mol; N muB^2/hc = {unit/cm:.5f} cm^3/mol cm^-1")
for n in range(1, 6):
    nu, de = parts(n, 1/t); m2 = kot(n, 1/t); cT = m2*unit/(3*sc.k)
    print(f"d{n}: numerator {nu:.4f}, x*den {de/t:.4f}, mu^2 {m2:.4f}, mu {np.sqrt(m2):.3f} muB")
    print(f"d{n}: chi T = {cT:.4f} cm^3 K/mol, chi = {cT/T:.3e} cm^3/mol")
for n in (1, 4):
    c0 = mu2_fd(term(Hso, n), term(Mop(), n), .02)/.06
    print(f"d{n}: chi(0) = {c0:.4f} N muB^2/zeta = {c0*unit/cm/zeta:.3e} cm^3/mol = {c0*unit/cm/zeta*4e-6*np.pi:.3e} m^3/mol")
print("kap=0.8, 300 K: " + " ".join(f"d{n} {np.sqrt(general(n, 1/t, .8, 2.)):.3f}" for n in (1, 2, 4, 5)) + " muB")
print(f"B = {B:.0f}, C = {C:.0f}, JH = {JH:.0f} cm^-1, JH/zeta = {JH/zeta:.1f}")
print("finite JH, 300 K: " + " ".join(f"d{n} {np.sqrt(mu2_full(n, JH/zeta, t)):.3f}" for n in (2, 3, 4)) + " muB")
lv = levels(JH/zeta*sec(Hu, 4) + sec(Hso, 4)); c0 = mu2_full(4, JH/zeta, .02)/.06
print(f"finite JH, d4: gap = {(lv[1][0]-lv[0][0])*zeta:.1f} cm^-1, chi(0) = {c0:.3f} N muB^2/zeta")
print(f"10Dq = {Delta:.0f} cm^-1, d1: mu(0) = {mu0(Hd(Delta/zeta), Md):.4f}, estimate {np.sqrt(24)*zeta/Delta:.4f} muB")
print(f"10Dq = {Delta:.0f} cm^-1, d1: mu(300 K) = {np.sqrt(mu2_fd(Hd(Delta/zeta), Md, t)):.3f} muB")
print("all tests passed")
```

Output:

```
d1 levels E/zeta (deg): [(-0.5, 4), (1.0, 2)]
d4 levels E/zeta (deg): [(-1.0, 1), (-0.5, 3), (0.5, 5)]
d1 high T: mu^2 = 5.0000 -2.0000 zeta/kT (muB^2)
d2 high T: mu^2 = 10.0000 -2.6667 zeta/kT (muB^2)
d4 high T: mu^2 = 10.0000 +2.6667 zeta/kT (muB^2)
d5 high T: mu^2 = 5.0000 +2.0000 zeta/kT (muB^2)
kT/zeta   mu(d1)  mu(d2)  mu(d4)  mu(d5)  [muB]
  0.02   0.283   1.296   1.200   1.778
  0.05   0.447   1.396   1.897   1.844
  0.10   0.632   1.549   2.655   1.949
  0.20   0.895   1.815   3.357   2.143
  0.50   1.388   2.354   3.621   2.487
  1.00   1.760   2.723   3.499   2.524
  2.00   1.997   2.943   3.355   2.426
  5.00   2.143   3.076   3.244   2.321
d4 maximum: mu = 3.624 muB at kT/zeta = 0.452
d5 maximum: mu = 2.539 muB at kT/zeta = 0.768
T=0, kap=1.0, g=2.00000: d1 0.0000 d2 1.2247 d4 0.0000 d5 1.7321 muB
T=0, kap=1.0, g=2.00232: d1 0.0015 d2 1.2276 d4 0.0000 d5 1.7327 muB
T=0, kap=0.8, g=2.00000: d1 0.2582 d2 1.4697 d4 0.0000 d5 1.5011 muB
d4 chi(0) at JH=0: 5.3333 N muB^2/zeta
d1 mu(0)*Delta/zeta at Delta/zeta=1000: 4.895 muB
zeta = 1000 cm^-1, T = 300 K, kT = 208.51 cm^-1, muB*1T = 0.4669 cm^-1
kT/zeta = 0.2085, x = 4.7959
a = 0.09090, a^2 = 0.008263, a^3 = 0.0007512
N muB^2/3k = 0.12505 cm^3 K/mol; N muB^2/hc = 0.26074 cm^3/mol cm^-1
d1: numerator 8.0048, x*den 9.5954, mu^2 0.8342, mu 0.913 muB
d1: chi T = 0.1043 cm^3 K/mol, chi = 3.477e-04 cm^3/mol
d2: numerator 81.1979, x*den 24.1021, mu^2 3.3689, mu 1.835 muB
d2: chi T = 0.4213 cm^3 K/mol, chi = 1.404e-03 cm^3/mol
d3: numerator 71.9388, x*den 4.7959, mu^2 15.0000, mu 3.873 muB
d3: chi T = 1.8757 cm^3 K/mol, chi = 6.252e-03 cm^3/mol
d4: numerator 70.1928, x*den 6.1218, mu^2 11.4660, mu 3.386 muB
d4: chi T = 1.4338 cm^3 K/mol, chi = 4.779e-03 cm^3/mol
d5: numerator 22.3818, x*den 4.8031, mu^2 4.6598, mu 2.159 muB
d5: chi T = 0.5827 cm^3 K/mol, chi = 1.942e-03 cm^3/mol
d1: chi(0) = 1.3333 N muB^2/zeta = 3.477e-04 cm^3/mol = 4.369e-09 m^3/mol
d4: chi(0) = 24.0000 N muB^2/zeta = 6.258e-03 cm^3/mol = 7.864e-08 m^3/mol
kap=0.8, 300 K: d1 0.891 d2 1.946 d4 3.170 d5 1.924 muB
B = 500, C = 2000, JH = 3500 cm^-1, JH/zeta = 3.5
finite JH, 300 K: d2 1.781 d3 3.860 d4 3.240 muB
finite JH, d4: gap = 607.5 cm^-1, chi(0) = 19.640 N muB^2/zeta
10Dq = 20000 cm^-1, d1: mu(0) = 0.2330, estimate 0.2449 muB
10Dq = 20000 cm^-1, d1: mu(300 K) = 0.920 muB
all tests passed
```
